# Why lithium slows and chromium speeds the lattice-diffusion oxidation of nickel: a numerical check

```python
# Result under test: in NiO growing by lattice diffusion of Ni vacancies,
#   k_p = D_V * integral of v d(ln P)
#       = D_V * [6 (v_out - v_in) + 2 A ln(p_out/p_in)],
# so Cr donors (A > 0) speed growth and Li acceptors (A < 0) slow it.
# v, p : doubly charged Ni vacancies and holes per cation site
# A    : Cr fraction minus Li fraction;  P : oxygen pressure in atm
# K    : v p^2 / sqrt(P);  D_V, D_h : vacancy and hole diffusivities, cm2/s
# k_p  : parabolic constant, thickness^2 = k_p * time
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

# Rough illustrative values for NiO on nickel at high temperature;
# BOUNDARY_RATIO is an assumption and could be several times larger
T = 1473.0
P_OUT, P_IN = 1.0, 2e-8
V_PURE = 2e-4            # vacancy fraction of pure NiO at 1 atm
D_V = 2e-7
HOLE_MOBILITY = 0.3      # cm2/Vs
DOPANT = 1e-3
EPS_R = 12.0
LATTICE_NM = 0.418
GAP_EV = 3.0             # deliberately low, to overestimate electrons
GRAIN_UM, BOUNDARY_NM, BOUNDARY_RATIO = 10.0, 1.0, 1e3
HOURS = 100.0

kT_eV = const.k * T / const.e
D_H = HOLE_MOBILITY * kT_eV
K_PURE = 4 * V_PURE**3
LOG_RANGE = np.log(P_OUT / P_IN)
nodes, weights = np.polynomial.legendre.leggauss(80)


def equilibrium(P, cr=0.0, li=0.0, K=K_PURE, np_product=0.0,
                k_vh=0.0, k_crv=0.0, k_lih=0.0):
    """Return holes, free V'', and all mobile vacancies (V'' plus V')."""
    def charge(log_p):
        p = np.exp(log_p)
        v = K * np.sqrt(P) / p**2
        bound = cr * k_crv * v / (1 + k_crv * v)
        free_li = li / (1 + k_lih * p)
        return (p + cr - 2 * bound - 2 * v - k_vh * v * p
                - np_product / p - free_li)
    p = np.exp(brentq(charge, -30.0, 2.0, xtol=1e-14, rtol=1e-14))
    v = K * np.sqrt(P) / p**2
    return p, v, v * (1 + k_vh * p)


def integrate(function, low, high):
    x = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    return 0.5 * (high - low) * sum(w * function(y)
                                    for w, y in zip(weights, x))


def rate(cr=0.0, li=0.0, hole_diffusivity=None, **options):
    def integrand(log_P):
        p, v, mobile = equilibrium(np.exp(log_P), cr, li, **options)
        if hole_diffusivity is None:
            return mobile
        hole_part = hole_diffusivity * p
        return mobile * hole_part / (hole_part + 4 * D_V * v)
    return D_V * integrate(integrand, np.log(P_IN), np.log(P_OUT))


def closed_rate(cr=0.0, li=0.0):
    p_o, v_o, _ = equilibrium(P_OUT, cr, li)
    p_i, v_i, _ = equilibrium(P_IN, cr, li)
    return D_V * (6 * (v_o - v_i) + 2 * (cr - li) * np.log(p_o / p_i))


def nernst_planck_rate(cr, li, hole_diffusivity):
    """Rate from concentration and potential gradients at zero current."""
    A = cr - li
    p_o, v_o, _ = equilibrium(P_OUT, cr, li)
    p_i, v_i, _ = equilibrium(P_IN, cr, li)

    def thickness_element(s):
        if A >= 0:
            p = np.exp(s)
            v = (p + A) / 2
            dv_ds = p / 2
        else:
            v = np.exp(s)
            p = 2 * v - A
            dv_ds = v
        # unit inward vacancy flux, hole flux twice as large
        matrix = np.array([[-D_V, 2 * D_V * v],
                           [-2 * hole_diffusivity, -hole_diffusivity * p]])
        dv_dx = np.linalg.solve(matrix, np.array([-1.0, -2.0]))[0]
        return dv_ds / dv_dx
    ends = (p_i, p_o) if A >= 0 else (v_i, v_o)
    return 2 * integrate(thickness_element, np.log(ends[0]), np.log(ends[1]))


cases = {"pure": (0.0, 0.0), "Li": (0.0, DOPANT), "Cr": (DOPANT, 0.0)}

# Vacancy response to doping at fixed oxygen pressure
for cr, li in cases.values():
    for P in (P_IN, P_OUT):
        h = 1e-8
        p, v, _ = equilibrium(P, cr, li)
        slope = (equilibrium(P, cr + h, li)[1]
                 - equilibrium(P, cr, li + h)[1]) / (2 * h)
        assert slope > 0
        assert abs(slope / (2 * v / (p + 4 * v)) - 1) < 1e-4

# Brouwer slopes at the inner face, where doping dominates
slopes = {}
for name, (cr, li) in cases.items():
    low = equilibrium(P_IN * np.exp(-0.01), cr, li)
    high = equilibrium(P_IN * np.exp(0.01), cr, li)
    slopes[name] = [np.log(high[j] / low[j]) / 0.02 for j in (1, 0)]
for name, expected in (("pure", (1/6, 1/6)), ("Li", (1/2, 0)),
                       ("Cr", (0, 1/4))):
    assert np.allclose(slopes[name], expected, atol=2e-3)

# Closed rate against quadrature; flux law against Nernst-Planck
rates = {name: rate(*pair) for name, pair in cases.items()}
for name, pair in cases.items():
    assert abs(closed_rate(*pair) / rates[name] - 1) < 1e-7
    for d_h in (D_H, 10 * D_V):
        direct = nernst_planck_rate(*pair, d_h)
        assert abs(direct / rate(*pair, hole_diffusivity=d_h) - 1) < 1e-6
assert rates["Li"] < rates["pure"] < rates["Cr"]

# Heavy-doping limits and trace-doping slope of the rate
heavy = 2e-2
v_o, v_i = [equilibrium(P, 0.0, heavy)[1] for P in (P_OUT, P_IN)]
assert abs(rate(0.0, heavy) / (2 * D_V * (v_o - v_i)) - 1) < 2e-3
assert abs(rate(heavy, 0.0) / (D_V * heavy / 2 * LOG_RANGE) - 1) < 2e-3
trace = 1e-8
up = (rate(trace, 0.0) - rates["pure"]) / trace
down = (rate(0.0, trace) - rates["pure"]) / trace
assert abs(up / (D_V * LOG_RANGE / 3) - 1) < 2e-3
assert abs(down / (-D_V * LOG_RANGE / 3) - 1) < 2e-3

# Control: if holes are the bottleneck, both doping effects reverse
slow = {name: rate(*pair, hole_diffusivity=1e-4 * D_V)
        for name, pair in cases.items()}
assert slow["Cr"] < slow["pure"] < slow["Li"]


def ratios(**options):
    base = rate(**options)
    result = (rate(0.0, DOPANT, **options) / base,
              rate(DOPANT, 0.0, **options) / base)
    assert result[0] < 1 < result[1]
    return result


# Sizes of neglected effects
neighbour_m = LATTICE_NM * 1e-9 / np.sqrt(2)
permittivity = EPS_R * const.epsilon_0
contact_eV = const.e / (4 * np.pi * permittivity * neighbour_m)
neglected = {"ideal model": ratios()}
neglected["finite hole conductivity"] = ratios(hole_diffusivity=D_H)
neglected["thermal electrons"] = ratios(np_product=np.exp(-GAP_EV / kT_eV))
for strength, label in ((0.5, "half"), (1.0, "full")):
    k_double = 12 * np.exp(2 * strength * contact_eV / kT_eV)
    k_single = 12 * np.exp(strength * contact_eV / kT_eV)
    # keep the total vacancy fraction of pure NiO at 1 atm unchanged
    log_K = brentq(lambda y: equilibrium(1.0, K=np.exp(y), k_vh=k_double)[2]
                   - V_PURE, np.log(K_PURE) - 12, np.log(K_PURE) + 2)
    neglected["vacancy-hole pairs, " + label] = ratios(
        K=np.exp(log_K), k_vh=k_double)
    neglected["dopant pairs, " + label] = ratios(
        k_crv=k_double, k_lih=k_single)

site_density = 4 / (LATTICE_NM * 1e-9)**3
bjerrum_m = const.e**2 / (4 * np.pi * permittivity * const.k * T)


def screening_factor(charge_sum):
    """Product of activity coefficients of one V'' and two holes."""
    kappa = np.sqrt(4 * np.pi * bjerrum_m * site_density * charge_sum)
    return np.exp(-6 * bjerrum_m * kappa / 2 / (1 + kappa * neighbour_m))


def screened_rate(cr, li):
    K_thermo = K_PURE * screening_factor(6 * V_PURE)

    def vacancies(log_P):
        K = K_PURE
        for _ in range(30):
            p, v, _mobile = equilibrium(np.exp(log_P), cr, li, K=K)
            new_K = K_thermo / screening_factor(p + 4 * v + cr + li)
            if abs(new_K / K - 1) < 1e-10:
                return v
            K = new_K
        raise RuntimeError("screening iteration did not converge")
    return D_V * integrate(vacancies, np.log(P_IN), np.log(P_OUT))


screened = {name: screened_rate(*pair) for name, pair in cases.items()}
neglected["Debye-Hueckel screening"] = (screened["Li"] / screened["pure"],
                                        screened["Cr"] / screened["pure"])
boundary = 2 * BOUNDARY_NM / (GRAIN_UM * 1e3) * BOUNDARY_RATIO
neglected["undoped-like grain boundaries"] = tuple(
    (rates[name] / rates["pure"] + boundary) / (1 + boundary)
    for name in ("Li", "Cr"))
for li_ratio, cr_ratio in neglected.values():
    assert li_ratio < 1 < cr_ratio

print(f"temperature {T:.0f} K, kT {kT_eV:.4f} eV")
print(f"oxygen pressure outer {P_OUT:.1f} atm, inner {P_IN:.1e} atm")
print(f"ln(P_out/P_in) {LOG_RANGE:.3f}")
print(f"pure vacancy fraction at 1 atm {V_PURE:.1e}, K {K_PURE:.2e}")
print(f"D_V {D_V:.1e} cm2/s, hole mobility {HOLE_MOBILITY:.1f} cm2/Vs, "
      f"D_h {D_H:.4f} cm2/s")
print(f"dopant fraction {DOPANT:.1e} per cation site")
for name, pair in cases.items():
    for face, P in (("outer", P_OUT), ("inner", P_IN)):
        p, v, _ = equilibrium(P, *pair)
        print(f"{name} {face}: v {v:.3e}, p {p:.3e} per site, "
              f"dv/dA {2 * v / (p + 4 * v):.3e}")
for name in cases:
    print(f"{name} inner slopes vs ln P: v {slopes[name][0]:.4f}, "
          f"p {slopes[name][1]:.4f}")
for name in cases:
    thickness = np.sqrt(rates[name] * HOURS * 3600) * 1e4
    print(f"{name}: k_p {rates[name]:.3e} cm2/s, ratio to pure "
          f"{rates[name] / rates['pure']:.4f}, "
          f"thickness at {HOURS:.0f} h {thickness:.1f} um")
print(f"Cr-limit k_p {D_V * DOPANT / 2 * LOG_RANGE:.3e} cm2/s")
v_o, v_i = [equilibrium(P, 0.0, DOPANT)[1] for P in (P_OUT, P_IN)]
print(f"Li-limit k_p {2 * D_V * (v_o - v_i):.3e} cm2/s")
print(f"trace slope dk_p/dA: Cr {up:.3e}, Li {-down:.3e} cm2/s")
for x in (1e-5, 1e-4, 1e-3):
    print(f"dopant {x:.0e}: k_p ratio Li "
          f"{rate(0.0, x) / rates['pure']:.4f}, "
          f"Cr {rate(x, 0.0) / rates['pure']:.4f}")
print(f"slow-hole control (D_h/D_V = 1e-4): ratio Li "
      f"{slow['Li'] / slow['pure']:.3f}, Cr {slow['Cr'] / slow['pure']:.3f}")
p, v, _ = equilibrium(P_IN, DOPANT, 0.0)
t_h = D_H * p / (D_H * p + 4 * D_V * v)
print(f"Cr inner face: hole transference number {t_h:.5f}")
print(f"relative permittivity {EPS_R:.0f}, lattice {LATTICE_NM:.3f} nm, "
      f"electron gap {GAP_EV:.1f} eV")
print(f"full pair energy: Li-hole {contact_eV:.3f} eV, "
      f"Cr-vacancy and vacancy-hole {2 * contact_eV:.3f} eV")
print(f"grain {GRAIN_UM:.0f} um, boundary {BOUNDARY_NM:.0f} nm, "
      f"diffusivity ratio {BOUNDARY_RATIO:.0f}")
print(f"boundary/lattice rate in pure NiO {boundary:.3f}")
for label, (li_ratio, cr_ratio) in neglected.items():
    print(f"{label}: k_p ratio Li {li_ratio:.4f}, Cr {cr_ratio:.4f}")
print("all assertions hold")
```

It prints:

```
temperature 1473 K, kT 0.1269 eV
oxygen pressure outer 1.0 atm, inner 2.0e-08 atm
ln(P_out/P_in) 17.728
pure vacancy fraction at 1 atm 2.0e-04, K 3.20e-11
D_V 2.0e-07 cm2/s, hole mobility 0.3 cm2/Vs, D_h 0.0381 cm2/s
dopant fraction 1.0e-03 per cation site
pure outer: v 2.000e-04, p 4.000e-04 per site, dv/dA 3.333e-01
pure inner: v 1.042e-05, p 2.084e-05 per site, dv/dA 3.333e-01
Li outer: v 2.863e-05, p 1.057e-03 per site, dv/dA 4.886e-02
Li inner: v 4.525e-09, p 1.000e-03 per site, dv/dA 9.051e-06
Cr outer: v 6.141e-04, p 2.283e-04 per site, dv/dA 4.575e-01
Cr inner: v 5.015e-04, p 3.004e-06 per site, dv/dA 4.993e-01
pure inner slopes vs ln P: v 0.1667, p 0.1667
Li inner slopes vs ln P: v 0.5000, p 0.0000
Cr inner slopes vs ln P: v 0.0007, p 0.2496
pure: k_p 2.275e-10 cm2/s, ratio to pure 1.0000, thickness at 100 h 90.5 um
Li: k_p 1.208e-11 cm2/s, ratio to pure 0.0531, thickness at 100 h 20.9 um
Cr: k_p 1.867e-09 cm2/s, ratio to pure 8.2085, thickness at 100 h 259.3 um
Cr-limit k_p 1.773e-09 cm2/s
Li-limit k_p 1.145e-11 cm2/s
trace slope dk_p/dA: Cr 1.182e-06, Li 1.182e-06 cm2/s
dopant 1e-05: k_p ratio Li 0.9495, Cr 1.0532
dopant 1e-04: k_p ratio Li 0.6271, Cr 1.6009
dopant 1e-03: k_p ratio Li 0.0531, Cr 8.2085
slow-hole control (D_h/D_V = 1e-4): ratio Li 6.197, Cr 0.416
Cr inner face: hole transference number 0.99650
relative permittivity 12, lattice 0.418 nm, electron gap 3.0 eV
full pair energy: Li-hole 0.406 eV, Cr-vacancy and vacancy-hole 0.812 eV
grain 10 um, boundary 1 nm, diffusivity ratio 1000
boundary/lattice rate in pure NiO 0.200
ideal model: k_p ratio Li 0.0531, Cr 8.2085
finite hole conductivity: k_p ratio Li 0.0531, Cr 8.2023
thermal electrons: k_p ratio Li 0.0533, Cr 8.2121
vacancy-hole pairs, half: k_p ratio Li 0.0581, Cr 8.5023
dopant pairs, half: k_p ratio Li 0.0589, Cr 6.5450
vacancy-hole pairs, full: k_p ratio Li 0.0871, Cr 10.7921
dopant pairs, full: k_p ratio Li 0.0790, Cr 1.7440
Debye-Hueckel screening: k_p ratio Li 0.1030, Cr 10.3449
undoped-like grain boundaries: k_p ratio Li 0.2109, Cr 7.0070
all assertions hold
```
